\section{The question}

The functionals revPBE and RPBE keep the correlation of PBE and change one ingredient, the exchange enhancement factor $F_x(s)$. Both make it larger at every nonzero reduced gradient $s$. More enhancement means more negative exchange energy, so the energy of every atom, molecule and surface goes down. Why, then, can a bond or a chemisorption bond become weaker, as happens in many though not all cases, and which values of $s$ are responsible?

\section{The mechanism}

A bond energy compares two states of the same electrons: separated fragments and the bound system. Lowering both energies strengthens the bond if the bound system gains more, and weakens it if the fragments gain more. What has to be found is where the extra exchange energy resides, and whether binding creates or removes such places.

For a spin-unpolarized density $n$, in atomic units,
\begin{equation}
s=\frac{|\nabla n|}{C\,n^{4/3}},\qquad C=2(3\pi^2)^{1/3}.
\end{equation}
In an outer region where $n\propto e^{-2\alpha r}$, the gradient is $|\nabla n|=2\alpha n$, and therefore $s=2\alpha/(C n^{1/3})$. The reduced gradient grows outward as the density thins. An isolated fragment is surrounded on all sides by such a surface region. When two fragments bind, part of each surface is covered by the density of the other. The density there rises, and near the bond axis between the fragments the two gradients oppose each other. Both changes lower $s$. The fragments can then lose, in that region, part of the extra energy that a larger $F_x$ had given them.

This is an argument about a competition, not yet a proof. Binding also changes how much exchange energy there is at small $s$, and the density relaxes after the fragments meet. A formula is needed that keeps all these contributions.

\section{How the enhancement factors differ}

Let $x=\mu s^2/\kappa$, with $\mu=0.2195$ and $\kappa=0.804$. The PBE and RPBE factors are
\begin{align}
F_{\rm PBE}&=1+\kappa-\frac{\kappa}{1+x}=1+\frac{\mu s^2}{1+x},\\
F_{\rm RPBE}&=1+\kappa\left(1-e^{-x}\right).
\end{align}
The second form of the first line follows from $\kappa-\kappa/(1+x)=\kappa x/(1+x)$ and $\kappa x=\mu s^2$. The revPBE factor has the PBE form with $\kappa'=1.245$ in place of $\kappa$; let $x'=\mu s^2/\kappa'$.

Write $\delta F=F_B-F_{\rm PBE}$, where $B$ is revPBE or RPBE. For revPBE,
\begin{align}
\delta F&=\mu s^2\left(\frac{1}{1+x'}-\frac{1}{1+x}\right)
=\mu s^2\,\frac{x-x'}{(1+x)(1+x')}\nonumber\\
&=\frac{\mu^2 s^4\,(1/\kappa-1/\kappa')}{(1+x)(1+x')}.
\end{align}
This is positive because $\kappa'>\kappa$. It also increases steadily with $s$, since $dF/ds=2\mu s/(1+\mu s^2/\kappa)^2$ for the PBE form, and this slope is larger for larger $\kappa$. At large $s$ the difference tends to $\kappa'-\kappa=0.441$.

For RPBE,
\begin{equation}
\delta F=\kappa\left(\frac{1}{1+x}-e^{-x}\right),
\end{equation}
which is positive because $e^x>1+x$ for $x>0$. It tends to zero at large $s$, where both factors approach $1+\kappa$. Its maximum is 0.164, at $s=3.03$.

At small $s$, $1/(1+x)=1-x+x^2-\dots$ and $e^{-x}=1-x+x^2/2-\dots$. The terms linear in $x$ cancel in the RPBE difference, leaving $\kappa x^2/2$. Thus for both functionals
\begin{equation}
\delta F=c_4s^4+O(s^6),\qquad
c_4=\begin{cases}
\mu^2(1/\kappa-1/\kappa')=0.0212&\text{(revPBE)},\\
\mu^2/(2\kappa)=0.0300&\text{(RPBE)}.
\end{cases}
\end{equation}
Because all three functionals share $\mu$, their $s^2$ terms are the same, and the difference starts only at fourth order. At $s=0.5$ the revPBE factor exceeds that of PBE by about 0.001; at $s=2$ the excess is $1.5149-1.4197=0.0952$.

\section{From the enhancement factor to the bond energy}

The exchange energy of a spin-unpolarized density is
\begin{equation}
E_x[n]=-A_x\int n^{4/3}F_x(s)\,d^3r,\qquad
A_x=\frac34\left(\frac3\pi\right)^{1/3}.
\end{equation}
Open-shell fragments need the spin-scaling relation $E_x[n_\uparrow,n_\downarrow]=\frac12\sum_\sigma E_x[2n_\sigma]$. Accordingly, $s_\sigma$ is computed from the density $2n_\sigma$. Now sort space by the value of $s_\sigma$ and define
\begin{equation}
W(s)=\sum_\sigma\frac{A_x}{2}\int(2n_\sigma)^{4/3}\,
\delta\bigl(s-s_\sigma(\mathbf r)\bigr)\,d^3r .
\end{equation}
Here $\delta(\cdot)$ is the Dirac delta function. $W(s)\,ds$ is the magnitude of the local-density exchange energy found between $s$ and $s+ds$. It is positive and does not depend on which of the three functionals is evaluated. Since $\int ds\,\delta(s-s_\sigma)F_x(s)=F_x(s_\sigma)$,
\begin{equation}
E_x=-\int_0^\infty W(s)F_x(s)\,ds .
\end{equation}

Keep the PBE density of each system and replace the functional. All terms except exchange are unchanged, so each total energy shifts by $-\int W\,\delta F\,ds$. Define the bond energy as $D=\sum E({\rm fragments})-E({\rm bound})$, positive for a bound system. Its shift is
\begin{align}
\delta D&=-\int\sum W_{\rm frag}\,\delta F\,ds+\int W_{\rm bound}\,\delta F\,ds\nonumber\\
&=\int_0^\infty\Delta W(s)\,\delta F(s)\,ds,
\qquad \Delta W=W_{\rm bound}-\sum W_{\rm frag}.
\label{eq:dD}
\end{align}
The bond weakens when binding removes weight where $\delta F$ is large. To separate loss of weight from its transfer to smaller $s$, introduce the change of weight above $s$,
\begin{equation}
T(s)=\int_s^\infty\Delta W(u)\,du,\qquad \Delta W=-\frac{dT}{ds}.
\end{equation}
Integration by parts gives
\begin{equation}
\delta D=-\bigl[T\,\delta F\bigr]_0^\infty+\int_0^\infty T\,\frac{d\,\delta F}{ds}\,ds
=\int_0^\infty T(s)\,\frac{d\,\delta F}{ds}\,ds .
\end{equation}
The boundary term vanishes because $\delta F(0)=0$, while at infinity $T\to0$ and $\delta F$ is bounded. For revPBE the slope of $\delta F$ is positive, so a negative $T$ at all $s$ would suffice for weakening. For RPBE the slope changes sign at $s=3.03$; beyond that point a negative $T$ contributes with the opposite sign.

The formula also shows that ``larger $F_x$ weakens bonds'' is not a general law. If $F_x$ were raised by a constant $c$ at all $s$, Eq.~(\ref{eq:dD}) would give $\delta D=c\,T(0)$. This involves the change of the total weight, which can have the other sign.

\subsection{What the fixed density leaves out}

Let $\Delta E[n]=E_B[n]-E_{\rm PBE}[n]$ and interpolate with $E_\lambda=E_{\rm PBE}+\lambda\,\Delta E$. If $n_\lambda$ minimizes $E_\lambda$, the change of $n_\lambda$ does not contribute to the first derivative of the minimum energy. Hence $dE_\lambda[n_\lambda]/d\lambda=\Delta E[n_\lambda]$, and
\begin{equation}
E_B[n_B]-E_{\rm PBE}[n_{\rm PBE}]
=\int_0^1\Delta E[n_\lambda]\,d\lambda
=\Delta E[n_{\rm PBE}]+\text{second order}.
\end{equation}
This assumes that the solution changes smoothly with $\lambda$. The neglected term is of second order in the change of functional, and it partly cancels if fragments and bound system relax by similar energies.

\section{How overlap can remove the extra exchange}

Consider one spin channel and set $N=2n_\sigma$. The extra exchange energy per volume has magnitude $g=\frac12A_xN^{4/3}\delta F(s_\sigma)$. In the quartic regime,
\begin{equation}
N^{4/3}s_\sigma^4=N^{4/3}\frac{|\nabla N|^4}{C^4N^{16/3}}
=\frac{|\nabla N|^4}{C^4N^4}=\frac{|\nabla\ln n_\sigma|^4}{C^4},
\end{equation}
where the last step uses $\ln N=\ln n_\sigma+\ln2$. Therefore
\begin{equation}
g\simeq\frac{A_xc_4}{2C^4}\,|\nabla\ln n_\sigma|^4 .
\end{equation}
For an exponential density this is constant wherever $s$ is small enough for the quartic form to hold. There the gain measures the volume of the region, not the number of electrons in it. Farther out in the tail $s$ keeps growing, the quartic form fails, and the gain per volume falls off.

Suppose two frozen densities $n_A$ and $n_B$ of the same spin are brought together. Then
\begin{equation}
\nabla\ln(n_A+n_B)=
\frac{n_A\nabla\ln n_A+n_B\nabla\ln n_B}{n_A+n_B}.
\end{equation}
This is an average with positive weights that add to one. Its length cannot exceed the larger of the two separate lengths, and so
\begin{equation}
|\nabla\ln(n_A+n_B)|^4\le|\nabla\ln n_A|^4+|\nabla\ln n_B|^4
\end{equation}
at every point. A volume that was counted once for each fragment is counted at most once, with the larger value, after overlap. In the quartic regime, covering one surface with another therefore cannot increase the total gain.

The quartic form describes a simple limiting case and is not a numerical approximation at the gradients that matter in F$_2$. For revPBE at $s=2$ it gives $0.0212\times16=0.34$, against the actual $\delta F=0.095$. For an exponential tail $N^{4/3}\propto s^{-4}$, so the gain per volume is proportional to $\delta F/s^4$. For revPBE this ratio falls from 0.014 at $s=1$ to 0.002 at $s=3$. The far tail counts for little per unit volume.

The inequality for the logarithmic gradients holds at any $s$, but outside the quartic regime $g$ is no longer proportional to $|\nabla\ln n_\sigma|^4$, and the conclusion about the gain is not guaranteed. Multiply both $N$ and $\nabla N$ by $\lambda$, as happens for $\lambda=2$ when two equal tails with equal gradients are added. Then $s$ becomes $\lambda^{-1/3}s$, and $g\propto\lambda^{4/3}\delta F(\lambda^{-1/3}s)$. Differentiation at $\lambda=1$ gives
\begin{equation}
\frac{d\ln g}{d\ln\lambda}=\frac43-\frac p3=\frac{4-p}{3},\qquad
p=\frac{d\ln\delta F}{d\ln s}.
\end{equation}
The gain grows more slowly than the density if $p>1$. The value $p=1$ is reached at $s=3.7$ for revPBE and $s=2.4$ for RPBE. Just beyond these values, scaling density and gradient up together raises the gain more than proportionally. Integrating the derivative from $\lambda=1$ to $\lambda=2$ shows that two equal tails with equal gradients gain more together than separately when $p$, averaged over $\ln s$ between $2^{-1/3}s$ and $s$, is below 1. Opposed gradients can still reduce it. The sign for a real bond must then come from the full integral.

\section{The fluorine molecule}

The example is F$_2$ at a chosen bond length of 1.41~\AA, in the def2-TZVP basis, with PBE correlation throughout. The molecule is spin-restricted. Each atom has integer occupations, with its 2p hole along the bond axis. Bond energies refer to this fixed distance and contain no zero-point energy.

At the PBE densities, revPBE lowers the energy of two atoms by 3.574~eV and that of the molecule by 3.282~eV. RPBE lowers them by 4.725 and 4.395~eV. With $D=2E({\rm F})-E({\rm F}_2)$,
\begin{align}
\delta D_{\rm revPBE}&=-3.574+3.282=-0.292\ {\rm eV},\\
\delta D_{\rm RPBE}&=-4.725+4.395=-0.330\ {\rm eV}.
\end{align}
Both systems gain several electronvolts; the bond weakens because the separated atoms gain about 0.3~eV more.

Fully self-consistent calculations give $D=2.306$~eV for PBE, 2.014~eV for revPBE and 1.976~eV for RPBE. The shifts, $-0.292$ and $-0.329$~eV, agree with the fixed-density values to better than 0.001~eV. For revPBE, density relaxation lowers the molecule and the pair of atoms by about 0.004~eV each, and these energies nearly cancel in $D$.

\subsection{Which gradients matter}

On a dense two-dimensional grid, the contributions to Eq.~(\ref{eq:dD}) from successive ranges of $s$ are approximately, in eV:
\begin{center}
\begin{tabular}{lrr}
range of $s$ & revPBE & RPBE\\
0 to 0.5 & $0.005$ & $0.007$\\
0.5 to 1 & $-0.05$ & $-0.07$\\
1 to 1.5 & $-0.03$ & $-0.03$\\
1.5 to 2 & $-0.11$ & $-0.14$\\
2 to 3 & $-0.06$ & $-0.07$\\
above 3 & $-0.04$ & $-0.02$
\end{tabular}
\end{center}
The range from 1 to 3 supplies about $-0.20$~eV for revPBE and $-0.24$~eV for RPBE, or roughly 69\% and 73\% of the respective totals. It dominates, but it is not the whole effect. Above $s=3$ revPBE loses more than RPBE, as expected from its larger $\delta F$ there: the two factors cross at $s=2.6$.

The weights show why small $s$ contributes so little. Binding changes the total weight by $T(0)=+0.059$ hartree, but the weight above $s=0.5$ by $T(0.5)\approx-0.25$ hartree. The range below 0.5 thus gains about 0.3 hartree, or roughly 8~eV, of local-density exchange. The functional difference turns this large change into only 0.005~eV for revPBE, because $\delta F$ is so small there.

The positive $T(0)$ makes the contrast with a uniform enhancement concrete. Raising $F_x$ by 0.01 at all $s$ would change $D$ by $0.01\times0.0586$ hartree $=+0.016$~eV at fixed density. For this molecule, that kind of larger $F_x$ would strengthen the bond.

At higher gradients, $T(1)\approx-0.04$, $T(2)\approx-0.02$ and $T(3)\approx-0.006$ hartree: weight is indeed lost above each of these values. Part of the process is a transfer within a range. Between $s=1$ and 1.5 there is a net gain of weight, about 0.05 hartree on the dense grid, yet the contribution of this range to $\delta D$ is negative. Since $\delta F$ is positive, $\Delta W$ must change sign inside the range. Weight is gained towards its lower end and lost towards its upper end, where $\delta F$ is larger and the loss therefore counts for more.

\subsection{Where the loss occurs}

To isolate the effect of covering the surfaces, the two frozen atomic densities were added at the bond length, with opposite majority spins. This overlap alone gives $\delta D=-0.257$~eV for revPBE and $-0.282$~eV for RPBE, which is 88\% and 85\% of the total shifts. The remaining $-0.035$ and $-0.048$~eV arise when the summed density changes into that of the spin-paired molecule.

A separate division of space points to the same region. The volume between the two planes that pass through the nuclei at right angles to the bond contributes $-0.250$~eV for revPBE and $-0.282$~eV for RPBE, about 86\% of the shift in both cases. The loss is thus concentrated where the atoms face each other. The program also verifies the pointwise inequality for the logarithmic gradients on the computed densities. That inequality holds for any positive densities, so the evidence that the actual gain falls on overlap is the negative overlap shift itself.

\section{What carries over to chemisorption}

Equation~(\ref{eq:dD}) applies unchanged when the fragments are a clean surface and a free adsorbate; $D$ is then the adsorption energy, counted positive for binding. An adsorbate that covers part of the surface, and has part of its own surface covered, can remove high-gradient regions, as the overlap of the two fluorine atoms does. This is a reason to expect weaker chemisorption with revPBE and RPBE, although no adsorbate was computed here.

The F$_2$ calculation does not establish the size of that effect, or its sign for every adsorbate. Relaxation may create new high-gradient regions, and at large separation the overlap may lie mainly at gradients where $p<1$. For a given system the decisive quantity is $\Delta W(s)$, weighted with $\delta F(s)$. Nor does a smaller $D$ by itself mean a more accurate one: the present comparison explains a difference between functionals, not their errors relative to experiment.

\section*{Computed values}
The listing of the program is left out; the values it computed are these. Because the boundaries in $s$ are sharp, the shifts and shares for separate ranges of $s$, and the weights above $s=0.5$, 1 and 1.5, depend noticeably on the integration grid. The discussion of gradients above therefore uses rounded values from a denser grid for them. The total shifts are not affected.
\begin{verbatim}
mu = 0.21951; kappa PBE, revPBE, RPBE = 0.804, 1.245, 0.804
F2 bond length = 1.41 angstrom; basis def2-tzvp
1 hartree = 27.2114 eV
F_x (dimensionless): s, PBE, revPBE, RPBE
  0.5  1.0514  1.0526  1.0530
  1.0  1.1724  1.1866  1.1921
  2.0  1.4197  1.5149  1.5343
  3.0  1.5714  1.7637  1.7351
Coefficient of s^4 in F_x - F_x(PBE): revPBE, RPBE
  0.02123  0.02997
RPBE - PBE is largest at s = 3.034, value 0.1637
revPBE and RPBE factors cross at s = 2.601
s where the gain scales linearly with density: revPBE, RPBE
  3.720  2.387
Self-consistent total energies (hartree): F atom, F2
  PBE    -99.669122  -199.422982
  revPBE -99.734861  -199.543738
  RPBE   -99.756035  -199.584704
Self-consistent bond energy D (eV)
  PBE    2.306
  revPBE 2.014
  RPBE   1.976
Exchange shift from PBE at PBE density (eV): 2 F, F2
  revPBE -3.5739  -3.2819
  RPBE   -4.7250  -4.3952
Shift of D from PBE (eV): fixed density, self-consistent
  revPBE -0.2919  -0.2917
  RPBE   -0.3298  -0.3294
Change on binding of LDA exchange weight above s (hartree)
  s > 0.0: 0.05857
  s > 0.5: -0.24492
  s > 1.0: -0.10039
  s > 1.5: -0.09168
  s > 2.0: -0.02462
  s > 3.0: -0.00648
Change of D if F_x rises by 0.01 at all s = 0.0159 eV
Shift of D by s window (eV): revPBE, RPBE
  0.0 to 0.5: 0.0048  0.0068
  0.5 to 1.0: -0.0314  -0.0438
  1.0 to 1.5: -0.0451  -0.0580
  1.5 to 2.0: -0.1102  -0.1420
  2.0 to 3.0: -0.0648  -0.0690
  3.0 to inf: -0.0454  -0.0238
Window s = 1 to 3: shift of D (eV), share of total (%)
  revPBE -0.2200  75.4
  RPBE   -0.2689  81.5
Shift of D (eV): frozen overlap, relaxation and pairing
  revPBE -0.2571  -0.0348
  RPBE   -0.2819  -0.0479
Shift of D from between the nuclear planes (eV)
  revPBE -0.2496; RPBE -0.2822
PASS
\end{verbatim}
